# Charge relaxation of a leaky liner beside an air gap: a program that tests the result

```python
# Result under test: an initially uncharged stack of leaky liner and insulating
# air gap, held at voltage V after a step, relaxes with the time constant
#     tau = (k eps0 / s) * (1 + t / (k g)).
# t: total liner thickness, k: its relative permittivity, s: its conductivity,
# g: gap width. The liner may be split between the two plates.
# The independent road is a network of many cells that obeys Gauss's law and
# charge conservation. Network units: length nm, field V/nm, permittivity eps0,
# conductivity s, time eps0/s.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import eigh, expm


def network(width, eps, sig):
    """Incidence matrices and nodal capacitance and conductance matrices."""
    n = len(width)
    drop = np.zeros((n, n + 1))
    for i in range(n):
        drop[i, i], drop[i, i + 1] = 1.0, -1.0
    inner, high = drop[:, 1:-1], drop[:, 0]
    cap = inner.T @ ((eps / width)[:, None] * inner)
    cond = inner.T @ ((sig / width)[:, None] * inner)
    return inner, high, cap, cond


def cell_fields(width, eps, sig, volt, time):
    """Field in every cell at a time after the step, no initial free charge."""
    inner, high, cap, cond = network(width, eps, sig)
    start = -np.linalg.solve(cap, inner.T @ (eps / width * high)) * volt
    n = len(start)
    generator = np.zeros((n + 1, n + 1))
    generator[:n, :n] = -np.linalg.solve(cap, cond)
    generator[:n, n] = -np.linalg.solve(
        cap, inner.T @ (sig / width * high)) * volt
    state = expm(generator * time) @ np.append(start, 1.0)
    return (inner @ state[:n] + high * volt) / width


def make_stack(first, gap, second, k, gap_eps=1.0, gap_sig=0.0):
    """Liner, gap, liner; each layer is cut into two unequal cells."""
    width = np.array([0.4 * first, 0.6 * first, 0.3 * gap, 0.7 * gap,
                      0.2 * second, 0.8 * second])
    eps = np.array([k, k, gap_eps, gap_eps, k, k])
    sig = np.array([1.0, 1.0, gap_sig, gap_sig, 1.0, 1.0])
    return width, eps, sig


def tau_scaled(t, g, k):
    return k * (1 + t / (k * g))


# Time courses, interface charge and mode spectrum, also for unequal liners
for first, gap, second, k in [(5, 10, 5, 5.0), (2, 5, 7, 4.0), (9, 2, 1, 2.7)]:
    width, eps, sig = make_stack(first, gap, second, k)
    t = first + second
    tau = tau_scaled(t, gap, k)
    for time in [0.0, 0.3 * tau, tau, 4 * tau]:
        field = cell_fields(width, eps, sig, 0.7, time)
        liner = 0.7 / (t + k * gap) * np.exp(-time / tau)
        assert np.allclose(field[[0, 1, 4, 5]], liner, rtol=1e-8, atol=1e-12)
        assert np.allclose(field[2:4], (0.7 - t * liner) / gap, rtol=1e-8)
        charge = eps[2] * field[2] - eps[1] * field[1]
        charge_law = 0.7 / gap * (1 - np.exp(-time / tau))
        assert abs(charge - charge_law) < 1e-10
        opposite = eps[4] * field[4] - eps[3] * field[3]
        assert abs(opposite + charge_law) < 1e-10
    _, _, cap, cond = network(width, eps, sig)
    rates = np.sort(eigh(cond, cap, eigvals_only=True))
    expected = np.sort([0.0, 1 / tau, 1 / k, 1 / k, 1 / k])
    assert np.allclose(rates, expected, atol=1e-10)

# Fixed terminal charge: a very wide series gap isolates the stack from the
# source, and the liner must then relax with k eps0 / s.
width, eps, sig = make_stack(5, 10, 5, 5.0)
wide = (np.append(1e5, width), np.append(1.0, eps), np.append(0.0, sig))
early = cell_fields(*wide, 1.0, 1.0)[1]
late = cell_fields(*wide, 1.0, 6.0)[1]
isolated_tau = 5.0 / np.log(early / late)
assert abs(isolated_tau / 5.0 - 1) < 1e-3

# Worked example: rough typical values for SiCN-like liners between Cu lines.
# Carrier diffusion is left out: at this voltage the liners lose nearly all their
# voltage only if the screening length is much shorter than one liner is thick.
side_nm, gap_nm, k, volt = 5.0, 10.0, 5.0, 0.7
s_cm, temp = 1e-14, 378.0
t_nm = 2 * side_nm
s = s_cm * 100
eps0, e, kB, h, me = const.epsilon_0, const.e, const.k, const.h, const.m_e
unit_time = eps0 / s
tau = tau_scaled(t_nm, gap_nm, k) * unit_time
tau_bulk = k * unit_time
liner0 = volt / (t_nm + k * gap_nm)
gap0 = k * liner0
cap0 = eps0 / ((gap_nm + t_nm / k) * 1e-9)
cap1 = eps0 / (gap_nm * 1e-9)
charge_end = cap1 * volt
heat = 0.5 * volt**2 * (cap1 - cap0)

# Joule heat and source work from the network against the capacitance rise
times = np.linspace(0, 20 * tau / unit_time, 401)
history = np.array([cell_fields(width, eps, sig, volt, x) for x in times])
joule = simpson((history**2 * sig * width).sum(axis=1), x=times)
assert abs(joule * eps0 / 1e-9 / heat - 1) < 1e-5
work = volt * (history[-1, 2] - history[0, 2]) * eps0 / 1e-9
assert abs(work / (2 * heat) - 1) < 1e-6

# Floor liner that shunts the gap. The lumped estimate takes each wall interface
# as an equipotential. In the stated geometry only the thin liner conducts along
# the wall, so the final liner voltage dies out within a few nm above the floor
# and its wall average is only about 2 % of the applied voltage.
floor_nm, height_nm = 5.0, 40.0
p = 1 + k * floor_nm / height_nm
r = floor_nm / height_nm
shunt_cap = k / t_nm + p / gap_nm
shunt_cond = 1 / t_nm + r / gap_nm
tau_shunt = shunt_cap / shunt_cond
kept = (r / gap_nm) / shunt_cond
begin = (p / gap_nm) / shunt_cap
shunted = make_stack(side_nm, gap_nm, side_nm, k, p, r)
for time in [0.0, 2.0, 9.0, 60.0]:
    share = cell_fields(*shunted, 1.0, time)[0] * t_nm
    law = kept + (begin - kept) * np.exp(-time / tau_shunt)
    assert abs(share - law) < 1e-9

# Field-dependent conduction: s is multiplied by exp(b sqrt(E/E0)).
# This bulk Poole-Frenkel law is out of range for the 5 nm liners: at the initial
# field the barrier maximum lies 5.6 nm from the trap, outside the liner. There
# the field can raise s by a factor of about 6 at most, so the shortened times
# below only illustrate the bulk law.
k_optical, hop_nm, activation = 4.0, 1.0, 0.7
thermal = kB * temp / e
lowering = np.sqrt(e * liner0 * 1e9 / (np.pi * eps0 * k_optical))
b = lowering / thermal


def pf_time(fraction):
    """Time in units of tau until the liner field falls to this fraction."""
    return quad(lambda u: np.exp(-b * np.sqrt(u)) / u, fraction, 1)[0]


def liner_from_charge(q):
    return (volt / gap_nm - q) / (k + t_nm / gap_nm)


def charge_rate(_, q):
    field = np.maximum(liner_from_charge(q), 0)
    return field * np.exp(b * np.sqrt(field / liner0))


for fraction in [np.exp(-1), 0.01]:
    stop = pf_time(fraction) * tau / unit_time
    run = solve_ivp(charge_rate, (0, stop), [0.0], method="LSODA",
                    rtol=1e-9, atol=1e-13)
    assert run.success
    reached = liner_from_charge(run.y[0, -1]) / liner0
    assert abs(reached / fraction - 1) < 1e-4
hop = liner0 * hop_nm / (2 * thermal)
hop_factor = np.sinh(hop) / hop

# Temperature, fringing, gap currents, source resistance, charge discreteness
cold_factor = np.exp(activation * e / kB * (1 / 298.0 - 1 / temp))
fringe = (k / t_nm + 1.5 / gap_nm) / (k / t_nm + 1 / gap_nm) - 1
barrier = 4.0
gap_end = volt / (gap_nm * 1e-9)
image = np.sqrt(e * gap_end / (4 * np.pi * eps0))
mean_barrier = (barrier - image - volt / 2) * e
gap_m = gap_nm * 1e-9
liner_current = s * liner0 * 1e9
log_tunnel = (np.log10(e * mean_barrier / (2 * np.pi * h * gap_m**2))
              - 4 * np.pi * gap_m / h * np.sqrt(2 * me * mean_barrier)
              / np.log(10) - np.log10(liner_current))
richardson = 4 * np.pi * me * kB**2 * e / h**3
log_thermal = (np.log10(richardson * temp**2)
               - (barrier - image) / thermal / np.log(10)
               - np.log10(liner_current))
assert max(log_tunnel, log_thermal) < -10
ionization = 12.0
assert volt < ionization
resistance, length_um = 1e4, 100.0
source_rc = resistance * cap1 * length_um * 1e-6 * height_nm * 1e-9
assert source_rc < 1e-6 * tau
spacing_nm = 1e9 / np.sqrt(charge_end / e)

print("INPUTS (rough typical values)")
print(f"liner per side {side_nm:.1f} nm, total t {t_nm:.1f} nm")
print(f"gap g {gap_nm:.1f} nm")
print(f"liner relative permittivity k {k:.1f}")
print(f"low-field conductivity s {s_cm:.1e} S/cm")
print(f"temperature {temp:.0f} K")
print(f"voltage step {volt:.2f} V")
print("RELAXATION")
print(f"k eps0/s {tau_bulk:.2f} s")
print(f"factor 1+t/(kg) {tau / tau_bulk:.3f}")
print(f"tau {tau:.2f} s = {tau / 60:.3f} min")
print(f"network, fixed terminal charge {isolated_tau * unit_time:.2f} s")
for m in [0, 1, 3]:
    f = cell_fields(width, eps, sig, volt, m * tau / unit_time)
    q = (f[2] - k * f[1]) * eps0 * 1e9 * 100
    print(f"at {m} tau: liner {10 * f[0]:.4f} MV/cm, "
          f"gap {10 * f[2]:.4f} MV/cm, charge {q:.4f} uC/cm2")
print(f"final gap field {gap_end / 1e8:.4f} MV/cm")
print(f"final interface charge {charge_end * 100:.4f} uC/cm2")
print(f"initial capacitance C0 {cap0 * 100:.4f} uF/cm2")
print(f"final capacitance C1 {cap1 * 100:.4f} uF/cm2")
print(f"heat in liner {heat * 1e5:.3f} nJ/cm2")
print(f"source work after step {work * 1e5:.3f} nJ/cm2")
print("NEGLECTED EFFECTS (estimates)")
print(f"Poole-Frenkel: optical permittivity {k_optical:.1f}")
print(f"Poole-Frenkel (out of range): initial lowering {lowering:.4f} eV")
print(f"Poole-Frenkel (out of range): initial s multiplied by {np.exp(b):.1f}")
print(f"Poole-Frenkel (out of range): time to 1/e {pf_time(np.exp(-1)) * tau:.2f} s")
print(f"Poole-Frenkel (out of range): time to 1% {pf_time(0.01) * tau:.1f} s")
print(f"constant s: time to 1% {np.log(100) * tau:.1f} s")
print(f"hop length {hop_nm:.1f} nm: initial s times {hop_factor:.4f}")
print(f"activation energy {activation:.2f} eV")
print(f"tau at 298 K {cold_factor * tau / 3600:.2f} h")
print(f"floor liner f {floor_nm:.1f} nm, gap height h {height_nm:.1f} nm")
print(f"floor liner: tau' {tau_shunt * unit_time:.2f} s")
print(f"floor liner, equipotential walls: liner voltage share, start {100 * begin:.1f} %")
print(f"floor liner, equipotential walls: liner voltage share, end {100 * kept:.1f} %")
print(f"gap capacitance up 50 %: tau up {100 * fringe:.1f} %")
print(f"gap barrier {barrier:.1f} eV, bare-metal image lowering {image:.3f} eV")
print(f"log10(tunnel/initial liner current) {log_tunnel:.0f}")
print(f"log10(thermionic/initial liner current) {log_thermal:.0f}")
print(f"initial liner current {liner_current * 1e-4:.2e} A/cm2")
print(f"rough air ionization threshold {ionization:.0f} eV")
print(f"line: {resistance / 1e3:.0f} kohm, {length_um:.0f} um long")
print(f"source RC time {source_rc * 1e12:.1f} ps")
print(f"mean spacing of interface charges {spacing_nm:.1f} nm")
print("success")
```

Running it gives:

```
INPUTS (rough typical values)
liner per side 5.0 nm, total t 10.0 nm
gap g 10.0 nm
liner relative permittivity k 5.0
low-field conductivity s 1.0e-14 S/cm
temperature 378 K
voltage step 0.70 V
RELAXATION
k eps0/s 44.27 s
factor 1+t/(kg) 1.200
tau 53.13 s = 0.885 min
network, fixed terminal charge 44.27 s
at 0 tau: liner 0.1167 MV/cm, gap 0.5833 MV/cm, charge 0.0000 uC/cm2
at 1 tau: liner 0.0429 MV/cm, gap 0.6571 MV/cm, charge 0.0392 uC/cm2
at 3 tau: liner 0.0058 MV/cm, gap 0.6942 MV/cm, charge 0.0589 uC/cm2
final gap field 0.7000 MV/cm
final interface charge 0.0620 uC/cm2
initial capacitance C0 0.0738 uF/cm2
final capacitance C1 0.0885 uF/cm2
heat in liner 3.615 nJ/cm2
source work after step 7.231 nJ/cm2
NEGLECTED EFFECTS (estimates)
Poole-Frenkel: optical permittivity 4.0
Poole-Frenkel (out of range): initial lowering 0.1296 eV
Poole-Frenkel (out of range): initial s multiplied by 53.5
Poole-Frenkel (out of range): time to 1/e 2.56 s
Poole-Frenkel (out of range): time to 1% 74.6 s
constant s: time to 1% 244.7 s
hop length 1.0 nm: initial s times 1.0054
activation energy 0.70 eV
tau at 298 K 4.73 h
floor liner f 5.0 nm, gap height h 40.0 nm
floor liner: tau' 52.14 s
floor liner, equipotential walls: liner voltage share, start 24.5 %
floor liner, equipotential walls: liner voltage share, end 11.1 %
gap capacitance up 50 %: tau up 8.3 %
gap barrier 4.0 eV, bare-metal image lowering 0.317 eV
log10(tunnel/initial liner current) -65
log10(thermionic/initial liner current) -33
initial liner current 1.17e-09 A/cm2
rough air ionization threshold 12 eV
line: 10 kohm, 100 um long
source RC time 35.4 ps
mean spacing of interface charges 16.1 nm
success
```
